# Bias-Driven Sign Changes of Tunnel Magnetoresistance from Transfer Matrices: verification in Python

```python
# Result under test: spin currents through a biased trapezoidal barrier follow
# from one real 2x2 transfer matrix; above the barrier-height voltage the
# magnetoresistance at a single energy and angle reverses sign near zeros of
# the Airy function, where
# (logarithmic derivative at collector / barrier mass)^2 = v_up * v_down.
# Integration over energy and angle shifts these reversals.
# Energies in eV from the emitter Fermi level, lengths in nm, masses in m_e.
# DEPTH: Fermi energy above the majority and minority band bottoms.
# PHI: barrier height; THICK: thickness; MB: barrier mass.
# image: image-force lowering, capped at PHI; its results depend on the cap.
# lateral: hbar^2 k_parallel^2 / (2 m_e); velocities are k/mass in 1/nm.
# Current array J[s, r]: emitter spin s, collector spin r (0 = up, 1 = down).
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import airy, digamma

H = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
J_UNIT = sc.e**3 * sc.m_e / (4 * np.pi**2 * sc.hbar**3) * 1e-4
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
DEPTH = np.array([4.5, 0.7])
PHI, THICK, MB = 1.5, 4.0, 0.4
EPS_OPT, GAP, BREAKDOWN = 3.0, 7.5, 10.0


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def barrier_matrix(energy, lateral, bias, d, slices=100, image=False,
                   gap=np.inf):
    h = d / slices
    one = np.ones(np.broadcast(energy, lateral).shape)
    a, b, c, g = one, 0 * one, 0 * one, one
    for x in (np.arange(slices) + 0.5) * h:
        edge = PHI - bias * x / d
        if image:
            u = x / d
            term = digamma(u) + digamma(1 - u) + 2 * np.euler_gamma
            edge += max(-PHI, COULOMB / (4 * EPS_OPT * d) * term)
        above = energy - edge
        mass = MB * (1 + above / gap)
        q2 = (mass * above - lateral) / H
        phase = np.sqrt(q2 + 0j) * h
        co = np.cos(phase).real
        si = h * np.sinc(phase / np.pi).real
        up, down = mass * si, -q2 * si / mass
        a, b, c, g = (co * a + up * c, co * b + up * g,
                      co * c + down * a, co * g + down * b)
    return a, b, c, g


def transmission(matrix, vl, vr):
    a, b, c, g = matrix
    return 4 * vl * vr / ((vl * g + vr * a)**2 + (c - b * vl * vr)**2)


def currents(bias, d=THICK, mu=0.0, slices=100, **model):
    te, we = unit_nodes(24)
    tw, ww = unit_nodes(18)
    result = np.zeros((2, 2))
    for s in range(2):
        span = min(bias, DEPTH[s] + mu)
        energy = (mu - span * np.sin(np.pi * te / 2)**2)[:, None]
        de = (span * np.pi / 2 * np.sin(np.pi * te) * we)[:, None]
        wmax = np.minimum(energy + DEPTH[s], 1.2)
        lateral = wmax * np.sin(np.pi * tw / 2)**2
        dw = wmax * np.pi / 2 * np.sin(np.pi * tw) * ww
        matrix = barrier_matrix(energy, lateral, bias, d, slices, **model)
        vl = np.sqrt(np.maximum(energy + DEPTH[s] - lateral, 0) / H)
        for r in range(2):
            room = energy + bias + DEPTH[r] - lateral
            vr = np.sqrt(np.maximum(room, 0) / H)
            t = transmission(matrix, vl, vr)
            result[s, r] = J_UNIT * np.sum(de * dw * t)
    return result


def tmr(j):
    anti = j[0, 1] + j[1, 0]
    return (j[0, 0] + j[1, 1] - anti) / anti


def roots(func, grid):
    values = [func(v) for v in grid]
    return [brentq(func, grid[i], grid[i + 1], xtol=1e-4)
            for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]


def airy_arguments(energy, lateral, bias, d):
    slope = bias / d
    beta = (MB * slope / H)**(1 / 3)
    z0 = beta * (PHI - energy + lateral / MB) / slope
    return beta, z0, z0 - beta * d


def airy_matching(energy, lateral, vl, vr, bias, d):
    # Direct solution for reflection, two Airy amplitudes, and transmission.
    beta, z0, z1 = airy_arguments(energy, lateral, bias, d)
    a0, da0, b0, db0 = airy(z0)
    a1, da1, b1, db1 = airy(z1)
    f = beta / MB
    m = np.zeros(np.shape(z0) + (4, 4), complex)
    rhs = np.zeros(np.shape(z0) + (4, 1), complex)
    m[..., 0, 0], m[..., 0, 1], m[..., 0, 2] = 1, -a0, -b0
    m[..., 1, 0], m[..., 1, 1], m[..., 1, 2] = -1j * vl, f * da0, f * db0
    m[..., 2, 1], m[..., 2, 2], m[..., 2, 3] = a1, b1, -1
    m[..., 3, 1], m[..., 3, 2], m[..., 3, 3] = f * da1, f * db1, 1j * vr
    rhs[..., 0, 0], rhs[..., 1, 0] = -1, -1j * vl
    sol = np.linalg.solve(m, rhs)[..., 0]
    return vr / vl * abs(sol[..., 3])**2, abs(sol[..., 0])**2


def k_space_currents(bias, d=THICK):
    # Sum of charge times group velocity over occupied emitter states.
    t, w = unit_nodes(40)
    result = np.zeros((2, 2))
    for s in range(2):
        kmax = np.sqrt(min(1.0, DEPTH[s]) / H)
        kp = (kmax * t)[:, None]
        low2 = max((DEPTH[s] - bias) / H, 0)
        top = np.sqrt(DEPTH[s] / H - kp**2)
        bottom = np.sqrt(np.maximum(low2 - kp**2, 0))
        kx = bottom + (top - bottom) * t
        area = (kmax * w)[:, None] * (top - bottom) * w
        lateral = H * kp**2 + 0 * kx
        energy = H * kx**2 + lateral - DEPTH[s]
        for r in range(2):
            room = energy + bias + DEPTH[r] - lateral
            vr = np.sqrt(np.maximum(room, 0) / H)
            prob = airy_matching(energy, lateral, kx, vr, bias, d)[0]
            total = np.sum(area * kp * 2 * H * kx * prob)
            result[s, r] = sc.e**2 / sc.hbar * 1e14 * total / (4 * np.pi**2)
    return result


def fermi_transmissions(bias):
    matrix = barrier_matrix(np.zeros((1, 1)), 0.0, bias, THICK, 300)
    vl = np.sqrt(DEPTH / H)[:, None]
    vr = np.sqrt((DEPTH + bias) / H)[None, :]
    return transmission(matrix, vl, vr)


def polarization(v, value, derivative):
    product = v[0] * v[1] * value**2
    return ((v[0] - v[1]) / (v[0] + v[1])
            * (derivative**2 - product) / (derivative**2 + product))


def airy_polarizations(bias):
    beta, z0, z1 = airy_arguments(0.0, 0.0, bias, THICK)
    _, _, b0, db0 = airy(z0)
    a1, da1, _, _ = airy(z1)
    emitter = polarization(np.sqrt(DEPTH / H), b0, beta * db0 / MB)
    collector = polarization(np.sqrt((DEPTH + bias) / H), a1,
                             beta * da1 / MB)
    return emitter, collector


# Transmission: slices against direct Airy matching, and order of the error.
test_energy = np.array([0.0, -0.1, -0.2, -0.3])
test_lateral = np.array([0.0, 0.02, 0.05, 0.1])
vl = np.sqrt((test_energy + DEPTH[0] - test_lateral) / H)
vr = np.sqrt((test_energy + 2.4 + DEPTH[1] - test_lateral) / H)
exact, reflected = airy_matching(test_energy, test_lateral, vl, vr, 2.4, THICK)
assert np.max(abs(exact + reflected - 1)) < 1e-9
slice_error = []
for count in (50, 100):
    m = barrier_matrix(test_energy, test_lateral, 2.4, THICK, count)
    assert np.max(abs(m[0] * m[3] - m[1] * m[2] - 1)) < 1e-6
    slice_error.append(np.max(abs(transmission(m, vl, vr) / exact - 1)))
error_ratio = slice_error[0] / slice_error[1]
assert slice_error[1] < 0.01 and 3.3 < error_ratio < 4.7

# Opaque-barrier polarizations against full transfer matrices.
pol_rows = []
for bias in (1.7, 2.0, 2.3, 2.6):
    t = fermi_transmissions(bias)
    full_e = (t[0, 0] - t[1, 0]) / (t[0, 0] + t[1, 0])
    full_c = (t[0, 0] - t[0, 1]) / (t[0, 0] + t[0, 1])
    pe, pc = airy_polarizations(bias)
    assert abs(full_e - pe) < 3e-3 and abs(full_c - pc) < 3e-3
    assert abs(t[0, 0] * t[1, 1] / (t[0, 1] * t[1, 0]) - 1) < 2e-3
    assert full_e > 0
    pol_rows.append((bias, full_e, full_c, t[0, 0]))

# Reversal voltages for Fermi-energy electrons at normal incidence,
# searched only between 1.55 and 3.05 V.
single_grid = np.arange(1.55, 3.06, 0.1)
single_full = roots(lambda v: tmr(fermi_transmissions(v)), single_grid)
single_airy = roots(lambda v: airy_polarizations(v)[1], single_grid)
assert len(single_full) == len(single_airy) >= 2
assert np.max(abs(np.array(single_full) - single_airy)) < 4e-3

# The phase average of the collector factor is independent of velocity.
angle = np.arange(2000) * np.pi / 2000
for v in (1.7, 2.6):
    factor = v / (np.cos(angle)**2 + v**2 * np.sin(angle)**2)
    assert abs(np.mean(factor) - 1) < 1e-10

# Energy-integrated currents and sign changes.
grid = np.arange(0.1, 3.41, 0.1)
crossings = roots(lambda v: tmr(currents(v)), grid)
above = [v for v in crossings if v > PHI]
assert len(above) >= 2
assert tmr(currents(0.05)) > 0
current_error = 0.0
for v0 in above[:2]:
    signs = []
    for v in (v0 - 0.04, v0 + 0.04):
        reference = k_space_currents(v)
        change = np.max(abs(currents(v) / reference - 1))
        current_error = max(current_error, change)
        signs.append(tmr(reference))
    assert signs[0] * signs[1] < 0
assert current_error < 0.01

high_grid = np.arange(PHI + 0.1, 3.41, 0.1)
high_tmr = np.array([tmr(currents(v)) for v in high_grid])
v_minus = high_grid[np.argmin(high_tmr)]
v_plus = high_grid[np.argmax(high_tmr)]
assert high_tmr.min() < 0 < high_tmr.max()


def show(values):
    return " ".join(f"{v:.3f}" for v in values) if len(values) else "none"


def thermal(bias, kt):
    step = 0.025
    mu = np.arange(-0.3, 0.401, step)
    weight = step / (4 * kt * np.cosh(mu / (2 * kt))**2)
    assert abs(weight.sum() - 1) < 1e-4
    return sum(w * currents(bias, mu=m) for w, m in zip(weight, mu))


def rough_thickness(bias):
    return sum(w * currents(bias, d=THICK + x)
               for w, x in ((0.25, -0.2), (0.5, 0.0), (0.25, 0.2)))


print(f"Band depths up, down: {DEPTH[0]:.1f} {DEPTH[1]:.1f} eV")
print(f"Barrier: {PHI:.1f} eV, {THICK:.1f} nm, mass {MB:.1f} m_e")
print(f"hbar^2/(2 m_e): {H:.5f} eV nm^2")
print(f"Current prefactor: {J_UNIT:.4e} A/cm^2/eV^2")
print(f"Largest T error, 50 slices: {slice_error[0]:.2e}")
print(f"Largest T error, 100 slices: {slice_error[1]:.2e}")
print(f"Error ratio on halving the slice: {error_ratio:.2f}")
print(f"Largest current error against k-space: {current_error:.2e}")
print("Fermi electrons: V, P_emitter, P_collector, T_upup")
for row in pol_rows:
    print(f"  {row[0]:.1f} V {row[1]:+.4f} {row[2]:+.4f} {row[3]:.3e}")
print("Single-energy reversals, matrix:", show(single_full), "V")
print("Single-energy reversals, Airy:", show(single_airy), "V")
print("V; J_upup J_updn J_dnup J_dndn in A/cm^2; TMR in %")
for bias in (0.05, 0.3, 1.0, 1.6, 2.0, 2.2, 2.4, 2.6, 2.8, 3.0, 3.2):
    j = currents(bias)
    print(f"  {bias:.2f}", " ".join(f"{q:.3e}" for q in j.ravel()),
          f"{100 * tmr(j):+.2f}")
print("All sign changes, 0.1 to 3.4 V:", show(crossings), "V")
for v in above:
    zeta = airy_arguments(0.0, 0.0, v, THICK)[2]
    print(f"  at {v:.3f} V: field {10 * v / THICK:.2f} MV/cm, "
          f"Airy argument {zeta:.3f}")
for d in (3.0, 5.0):
    found = roots(lambda v: tmr(currents(v, d=d)), high_grid)
    print(f"Sign changes 1.6-3.4 V, d = {d:.0f} nm:", show(found), "V")
kt = sc.k * 300 / sc.e
print(f"Thermal energy at 300 K: {kt:.5f} eV")
for name, v in (("Lowest", v_minus), ("Highest", v_plus)):
    cold, warm = currents(v), thermal(v, kt)
    print(f"{name} TMR on grid above barrier: {100 * tmr(cold):+.2f} %"
          f" at {v:.1f} V")
    print(f"  at 300 K: {100 * tmr(warm):+.2f} %, current ratio "
          f"{warm.sum() / cold.sum():.3f}")
    print(f"  thickness spread 0.2 nm: "
          f"{100 * tmr(rough_thickness(v)):+.2f} %")
image_roots = roots(lambda v: tmr(currents(v, image=True)), high_grid)
gap_roots = roots(lambda v: tmr(currents(v, gap=GAP)), high_grid)
print(f"With image force (eps {EPS_OPT:.1f}):", show(image_roots), "V")
print(f"With nonparabolic band (gap {GAP:.1f} eV):", show(gap_roots), "V")
for name, v in (("lowest", v_minus), ("highest", v_plus)):
    ji, jg = currents(v, image=True), currents(v, gap=GAP)
    print(f"  TMR at {name} point, image: {100 * tmr(ji):+.2f} %, "
          f"nonparabolic: {100 * tmr(jg):+.2f} %")
print(f"Rough breakdown field (input): {BREAKDOWN:.0f} MV/cm")
j = currents(v_plus)
print(f"Parallel power density at {v_plus:.1f} V: "
      f"{v_plus * (j[0, 0] + j[1, 1]):.3e} W/cm^2")
print(f"Hot-electron path in oxide at {v_plus:.1f} V: "
      f"{THICK * (1 - PHI / v_plus):.2f} nm")
print("verified")
```

Output:

```
Band depths up, down: 4.5 0.7 eV
Barrier: 1.5 eV, 4.0 nm, mass 0.4 m_e
hbar^2/(2 m_e): 0.03810 eV nm^2
Current prefactor: 8.0916e+09 A/cm^2/eV^2
Largest T error, 50 slices: 1.73e-03
Largest T error, 100 slices: 4.31e-04
Error ratio on halving the slice: 4.01
Largest current error against k-space: 2.55e-03
Fermi electrons: V, P_emitter, P_collector, T_upup
  1.7 V +0.1480 -0.2291 5.827e-09
  2.0 V +0.1467 -0.1226 1.661e-07
  2.3 V +0.1452 +0.1256 3.128e-06
  2.6 V +0.1438 -0.1882 6.274e-06
Single-energy reversals, matrix: 2.080 2.372 2.866 V
Single-energy reversals, Airy: 2.080 2.372 2.866 V
V; J_upup J_updn J_dnup J_dndn in A/cm^2; TMR in %
  0.05 1.036e-06 7.392e-07 7.111e-07 5.084e-07 +6.51
  0.30 9.054e-06 7.348e-06 5.909e-06 4.820e-06 +4.65
  1.00 5.115e-04 5.903e-04 3.356e-04 3.893e-04 -2.71
  1.60 3.372e-02 5.006e-02 2.271e-02 3.383e-02 -7.17
  2.00 1.391e+00 2.063e+00 9.614e-01 1.422e+00 -6.97
  2.20 1.575e+01 1.531e+01 1.102e+01 1.059e+01 +0.03
  2.40 9.053e+01 7.158e+01 6.211e+01 4.891e+01 +4.30
  2.60 2.042e+02 2.108e+02 1.355e+02 1.418e+02 -0.07
  2.80 4.293e+02 5.398e+02 2.824e+02 3.607e+02 -3.92
  3.00 1.188e+03 1.307e+03 7.982e+02 8.709e+02 -2.21
  3.20 3.351e+03 2.885e+03 2.257e+03 1.911e+03 +2.35
All sign changes, 0.1 to 3.4 V: 0.717 2.199 2.597 3.086 V
  at 2.199 V: field 5.50 MV/cm, Airy argument -2.282
  at 2.597 V: field 6.49 MV/cm, Airy argument -3.205
  at 3.086 V: field 7.71 MV/cm, Airy argument -4.128
Sign changes 1.6-3.4 V, d = 3 nm: 2.412 3.005 V
Sign changes 1.6-3.4 V, d = 5 nm: 2.077 2.384 2.758 3.117 V
Thermal energy at 300 K: 0.02585 eV
Lowest TMR on grid above barrier: -7.93 % at 1.8 V
  at 300 K: -7.08 %, current ratio 1.446
  thickness spread 0.2 nm: -7.95 %
Highest TMR on grid above barrier: +4.30 % at 2.4 V
  at 300 K: +3.44 %, current ratio 1.186
  thickness spread 0.2 nm: +4.32 %
With image force (eps 3.0): 1.627 2.242 2.660 3.178 V
With nonparabolic band (gap 7.5 eV): 2.190 2.561 3.004 V
  TMR at lowest point, image: -0.71 %, nonparabolic: -9.72 %
  TMR at highest point, image: +1.55 %, nonparabolic: +4.74 %
Rough breakdown field (input): 10 MV/cm
Parallel power density at 2.4 V: 3.347e+02 W/cm^2
Hot-electron path in oxide at 2.4 V: 1.50 nm
verified
```
